# Why a linear E-e Jahn-Teller defect has a doublet ground level: verification in Python

```python
"""Linear E-e Jahn-Teller defect: geometric phase and the vibronic doublet.

Result under test: for
    H = -(1/2) Laplacian + rho^2/2 + k (x sigma_z + y sigma_x)
(energies in hbar*omega, lengths in sqrt(hbar/(M omega))) the operator
    J = -i d/dphi + sigma_y/2
is conserved, has half-odd-integer eigenvalues j, and the ground level is
exactly the pair j = +1/2, -1/2.  The lower electronic state changes sign on
a loop around the intersection at rho = 0.
k: linear coupling; E_JT = k^2/2: Jahn-Teller energy; g: quadratic coupling;
l: angular momentum of one vibrational component; q: strain reduction factor.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import eigsh

SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SY = np.array([[0.0, -1.0j], [1.0j, 0.0]])
SZ = np.diag([1.0, -1.0])
I2 = np.eye(2)


def loop_sign(center_x, winding=1, points=400):
    """Gauge-invariant overlap product of the lower state on a unit circle."""
    t = 2 * np.pi * np.arange(points) / points
    states = []
    for x, y in zip(center_x + np.cos(t), np.sin(t)):
        r, angle = np.hypot(x, y), winding * np.arctan2(y, x)
        matrix = r * (np.cos(angle) * SZ + np.sin(angle) * SX)
        states.append(np.linalg.eigh(matrix)[1][:, 0])
    product = 1.0
    for i in range(points):
        product *= states[i] @ states[(i + 1) % points]
    return int(np.sign(product))


def cartesian_operators(max_quanta):
    """Oscillator operators in the basis nx + ny <= max_quanta."""
    basis = [(a, b) for a in range(max_quanta + 1)
             for b in range(max_quanta + 1 - a)]
    index = {state: i for i, state in enumerate(basis)}
    ax = np.zeros((len(basis), len(basis)))
    ay = np.zeros_like(ax)
    for (a, b), i in index.items():
        if a > 0:
            ax[index[(a - 1, b)], i] = np.sqrt(a)
        if b > 0:
            ay[index[(a, b - 1)], i] = np.sqrt(b)
    x = (ax + ax.T) / np.sqrt(2)
    y = (ay + ay.T) / np.sqrt(2)
    h0 = ax.T @ ax + ay.T @ ay + np.eye(len(basis))
    ang = -1j * (ax.T @ ay - ay.T @ ax)
    return x, y, h0, ang


def vibronic_h(ops, k, g=0.0, strain=0.0):
    x, y, h0, _ = ops
    h = np.kron(h0, I2) + k * (np.kron(x, SZ) + np.kron(y, SX))
    if g:
        h += 0.5 * g * (np.kron(x @ x - y @ y, SZ)
                        - np.kron(x @ y + y @ x, SX))
    if strain:
        h += strain * np.kron(np.eye(len(x)), SZ)
    return h


def radial_kinetic(k, step=0.02):
    """Radial grid, and kinetic (without centrifugal) plus harmonic energy."""
    n = int(round((k + 7.0) / step))
    rho = (np.arange(n) + 0.5) * step
    edge = np.arange(1, n) * step
    off = -edge / (2 * step**2 * np.sqrt(rho[:-1] * rho[1:]))
    main = 1 / step**2 + rho**2 / 2
    return rho, diags([off, main, off], [-1, 0, 1])


def lowest(matrix, k, count):
    start = np.random.default_rng(1).normal(size=matrix.shape[0])
    e, v = eigsh(matrix.tocsc(), k=count, sigma=-k**2 / 2 - 0.5, v0=start)
    order = np.argsort(e)
    return e[order], v[:, order]


def radial_sector(k, j):
    """Two coupled radial components with l = j - 1/2 and l = j + 1/2."""
    rho, t = radial_kinetic(k)
    first = t + diags((j - 0.5)**2 / (2 * rho**2))
    second = t + diags((j + 0.5)**2 / (2 * rho**2))
    mix = diags(k * rho)
    return lowest(bmat([[first, mix], [mix, second]]), k, 2)


def lower_sheet(k, j):
    """Lowest energy on the lower sheet alone for angular number j.

    The 1/4 centrifugal term is kept for every j, and the solution taken
    is the one that vanishes at rho = 0.
    """
    rho, t = radial_kinetic(k)
    h = t + diags((j**2 + 0.25) / (2 * rho**2) - k * rho)
    return lowest(h, k, 1)[0][0]


def ring_levels(rot, half_gap, winding, mmax=20):
    """Two-state electron on a ring, full single-valued Fourier basis."""
    m = np.arange(-mmax, mmax + 1)
    shift = np.eye(len(m), k=-winding)
    cosine = (shift + shift.T) / 2
    sine = (shift - shift.T) / 2j
    h = np.kron(np.diag(rot * m**2), I2) + half_gap * (
        np.kron(cosine, SZ) + np.kron(sine, SX))
    return np.linalg.eigvalsh(h)


def ground_degeneracy(levels):
    return int(np.sum(levels - levels[0] < 1e-8))


# ---- inputs of the example (illustrative values, not estimates for an ion) ----
hw = 40.0            # meV
ejt = 80.0           # meV
mass_u = 16.0        # oxygen, atomic mass units
g_quad = 0.02
strain_mev = 1.0
zeta = 30.0          # meV, spin-orbit constant
cubic_gap = 1000.0   # meV, t2 above e
k = np.sqrt(2 * ejt / hw)
omega = hw * 1e-3 * const.e / const.hbar
length_nm = 1e9 * np.sqrt(const.hbar / (mass_u * const.atomic_mass * omega))
kb_mev = 1e3 * const.k / const.e

# ---- sign of the electronic state on closed loops ----
sign_around = loop_sign(0.0)
sign_outside = loop_sign(2.5)
sign_double = loop_sign(0.0, winding=2)
assert (sign_around, sign_outside, sign_double) == (-1, 1, 1)

# ---- full two-dimensional problem, J not assumed in the diagonalization ----
ops = cartesian_operators(30)
h_full = vibronic_h(ops, k)
j_op = np.kron(ops[3], I2) + np.kron(np.eye(len(ops[0])), SY / 2)
commutator = np.max(np.abs(h_full @ j_op - j_op @ h_full))
assert commutator < 1e-10
energy, vec = np.linalg.eigh(h_full)
small = np.linalg.eigvalsh(vibronic_h(cartesian_operators(24), k))
assert np.max(np.abs(small[:10] - energy[:10])) < 1e-6
pair_j = []
for p in range(5):
    sub = vec[:, 2 * p:2 * p + 2]
    assert energy[2 * p + 1] - energy[2 * p] < 1e-9
    assert energy[2 * p + 2] - energy[2 * p + 1] > 1e-6
    jj = np.linalg.eigvalsh(sub.T @ j_op @ sub)
    assert abs(jj[0] + jj[1]) < 1e-7
    assert abs((jj[1] - 0.5) - round(jj[1] - 0.5)) < 1e-7
    pair_j.append(jj[1])
assert abs(pair_j[0] - 0.5) < 1e-7 and abs(pair_j[1] - 1.5) < 1e-7

# ---- radial sectors: agreement, ordering, uniqueness ----
e_half, v_half = radial_sector(k, 0.5)
e_three, _ = radial_sector(k, 1.5)
assert abs(e_half[0] - energy[0]) < 3e-4
assert abs(e_three[0] - energy[2]) < 3e-4
for kk in (0.3, 1.0, 2.0, 4.0):
    minima = [radial_sector(kk, j)[0][0] for j in (0.5, 1.5, 2.5, 3.5)]
    assert np.all(np.diff(minima) > 1e-3)
    e_s, v_s = radial_sector(kk, 0.5)
    half = len(v_s) // 2
    assert e_s[1] - e_s[0] > 0.1
    assert np.max(v_s[:half, 0] * v_s[half:, 0]) < 1e-12

# ---- lower sheet with and without the phase ----
gap_exact = energy[2] - energy[0]
gap_phase = lower_sheet(k, 1.5) - lower_sheet(k, 0.5)
gap_nophase = lower_sheet(k, 1.0) - lower_sheet(k, 0.0)
assert lower_sheet(k, 0.5) >= e_half[0] - 1e-9
assert abs(gap_phase - gap_exact) < abs(gap_nophase - gap_exact)
strong = {}
for kk in (6.0, 8.0):
    exact = radial_sector(kk, 1.5)[0][0] - radial_sector(kk, 0.5)[0][0]
    sheet = lower_sheet(kk, 1.5) - lower_sheet(kk, 0.5)
    assert abs(sheet / exact - 1) < 0.01
    strong[kk] = exact * kk**2
    assert 1 / kk**2 < strong[kk] - 1 < 2 / kk**2

# ---- control: same sheet gap, different electronic winding ----
ring = {n: ring_levels(1 / (2 * k**2), k**2, n) for n in (0, 1, 2)}
ring_deg = {n: ground_degeneracy(ring[n]) for n in ring}
assert ring_deg == {0: 1, 1: 2, 2: 1}
deg_below = ground_degeneracy(ring_levels(1.0, 1.4, 2))
deg_above = ground_degeneracy(ring_levels(1.0, 1.6, 2))
assert (deg_below, deg_above) == (2, 1)
assert ground_degeneracy(ring_levels(1.0, 1.4, 1)) == 2

# ---- neglected effects: quadratic coupling ----
e_quad = np.linalg.eigvalsh(vibronic_h(ops, k, g=g_quad))
assert e_quad[1] - e_quad[0] < 1e-9
split_three = e_quad[3] - e_quad[2]
assert split_three > 1e-3


def sheet_minimum(phi):
    def lower(r):
        a = k * r * np.cos(phi) + 0.5 * g_quad * r**2 * np.cos(2 * phi)
        b = k * r * np.sin(phi) - 0.5 * g_quad * r**2 * np.sin(2 * phi)
        return r**2 / 2 + np.linalg.eigvalsh(a * SZ + b * SX)[0]
    return minimize_scalar(lower, bounds=(0.2, 3 * k), method="bounded").fun


barrier = sheet_minimum(np.pi / 3) - sheet_minimum(0.0)
assert abs(barrier - g_quad * k**2 / (1 - g_quad**2)) < 1e-6

# ---- neglected effects: strain ----
sz_full = np.kron(np.eye(len(ops[0])), SZ)
q = np.linalg.eigvalsh(vec[:, :2].T @ sz_full @ vec[:, :2])[1]
weight_l0 = np.sum(v_half[:len(v_half) // 2, 0]**2)
assert abs(q - weight_l0) < 1e-3
e_str = np.linalg.eigvalsh(vibronic_h(ops, k, strain=strain_mev / hw))
split_strain = (e_str[1] - e_str[0]) * hw
assert abs(split_strain / (2 * q * strain_mev) - 1) < 0.03

# ---- neglected effects: spin-orbit coupling of one d electron ----
m = np.arange(2, -3, -1)
lz = np.diag(m).astype(complex)
lp = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1).astype(complex)
lx, ly = (lp + lp.conj().T) / 2, (lp - lp.conj().T) / 2j
e_orb = np.zeros((5, 2))
e_orb[2, 0] = 1.0
e_orb[[0, 4], 1] = 1 / np.sqrt(2)
first_order = max(np.max(np.abs(e_orb.T @ op @ e_orb))
                  for op in (lx, ly, lz))
assert first_order < 1e-12
l_dot_s = (np.kron(lx, SX) + np.kron(ly, SY) + np.kron(lz, SZ)) / 2
crystal = cubic_gap * (np.eye(5) - e_orb @ e_orb.T)
e_so = np.linalg.eigvalsh(np.kron(crystal, I2) + zeta * l_dot_s)
assert e_so[3] - e_so[0] < 1e-8 and e_so[4] - e_so[3] > 500
assert abs(e_so[0] / (-1.5 * zeta**2 / cubic_gap) - 1) < 0.05

# ---- temperature ----
population = {}
for temp in (10.0, 300.0):
    boltz = np.exp(-(energy - energy[0]) * hw / (kb_mev * temp))
    population[temp] = boltz[:2].sum() / boltz.sum()
assert population[10.0] > population[300.0]

# ---- output ----
print(f"Input vibrational quantum: {hw:.1f} meV")
print(f"Input Jahn-Teller energy: {ejt:.1f} meV")
print(f"Input moving mass (oxygen): {mass_u:.1f} u")
print(f"Linear coupling k: {k:.3f} (dimensionless)")
print(f"Length unit: {length_nm:.5f} nm")
print(f"Trough radius (collective coordinate): {k * length_nm:.5f} nm")
print(f"Sheet gap at trough: {2 * k**2 * hw:.1f} meV")
print(f"Loop sign, intersection inside: {sign_around:+d}")
print(f"Loop sign, intersection outside: {sign_outside:+d}")
print(f"Loop sign, winding 2: {sign_double:+d}")
print(f"Largest element of [H,J]: {commutator:.1e} hbar*omega")
for p in range(5):
    print(f"Level {p + 1}: |j| = {pair_j[p]:.1f}, "
          f"E = {energy[2 * p] * hw:.3f} meV, "
          f"E-E0 = {(energy[2 * p] - energy[0]) * hw:.3f} meV")
print(f"Ground energy, full basis: {energy[0]:.5f} hbar*omega")
print(f"Ground energy, radial grid: {e_half[0]:.5f} hbar*omega")
print(f"First interval, full: {gap_exact * hw:.3f} meV")
print(f"First interval, sheet with phase: {gap_phase * hw:.3f} meV")
print(f"First interval, sheet no phase: {gap_nophase * hw:.3f} meV")
print(f"First interval, leading formula: {hw / k**2:.3f} meV")
print(f"First interval as temperature: {gap_exact * hw / kb_mev:.1f} K")
for kk in strong:
    print(f"k^2 * interval at k={kk:.0f}: {strong[kk]:.4f} hbar*omega")
for n in ring:
    above = ring[n][ring_deg[n]] - ring[n][0]
    print(f"Ring winding {n}: ground degeneracy {ring_deg[n]}, "
          f"next level {above * hw:.3f} meV")
print(f"Winding 2, V/B=1.4: ground degeneracy {deg_below}")
print(f"Winding 2, V/B=1.6: ground degeneracy {deg_above}")
print(f"Input quadratic coupling g: {g_quad:.3f} (dimensionless)")
print(f"Warping barrier: {barrier * hw:.3f} meV")
print(f"Ground splitting by g: {(e_quad[1] - e_quad[0]) * hw:.1e} meV")
print(f"|j|=3/2 splitting by g: {split_three * hw:.3f} meV")
print(f"Input strain energy: {strain_mev:.2f} meV")
print(f"Strain reduction factor q: {q:.4f} (dimensionless)")
print(f"Weight of l=0 component: {weight_l0:.4f} (dimensionless)")
print(f"Ground splitting by strain: {split_strain:.3f} meV")
print(f"Input spin-orbit constant: {zeta:.1f} meV")
print(f"Input crystal-field gap: {cubic_gap:.0f} meV")
print(f"Common spin-orbit shift: {e_so[0]:.3f} meV")
print(f"Spin-orbit splitting of quartet: {e_so[3] - e_so[0]:.1e} meV")
for temp in population:
    print(f"Thermal energy at {temp:.0f} K: {kb_mev * temp:.3f} meV")
    print(f"Ground-level population at {temp:.0f} K: {population[temp]:.4f}")
print("all assertions hold")
```

Printed output:

```
Input vibrational quantum: 40.0 meV
Input Jahn-Teller energy: 80.0 meV
Input moving mass (oxygen): 16.0 u
Linear coupling k: 2.000 (dimensionless)
Length unit: 0.00808 nm
Trough radius (collective coordinate): 0.01616 nm
Sheet gap at trough: 320.0 meV
Loop sign, intersection inside: -1
Loop sign, intersection outside: +1
Loop sign, winding 2: +1
Largest element of [H,J]: 1.7e-13 hbar*omega
Level 1: |j| = 0.5, E = -57.830 meV, E-E0 = 0.000 meV
Level 2: |j| = 1.5, E = -46.386 meV, E-E0 = 11.443 meV
Level 3: |j| = 2.5, E = -29.636 meV, E-E0 = 28.194 meV
Level 4: |j| = 0.5, E = -14.577 meV, E-E0 = 43.252 meV
Level 5: |j| = 3.5, E = -9.732 meV, E-E0 = 48.098 meV
Ground energy, full basis: -1.44574 hbar*omega
Ground energy, radial grid: -1.44575 hbar*omega
First interval, full: 11.443 meV
First interval, sheet with phase: 11.384 meV
First interval, sheet no phase: 6.706 meV
First interval, leading formula: 10.000 meV
First interval as temperature: 132.8 K
k^2 * interval at k=6: 1.0423 hbar*omega
k^2 * interval at k=8: 1.0237 hbar*omega
Ring winding 0: ground degeneracy 1, next level 5.000 meV
Ring winding 1: ground degeneracy 2, next level 9.844 meV
Ring winding 2: ground degeneracy 1, next level 4.688 meV
Winding 2, V/B=1.4: ground degeneracy 2
Winding 2, V/B=1.6: ground degeneracy 1
Input quadratic coupling g: 0.020 (dimensionless)
Warping barrier: 3.201 meV
Ground splitting by g: 8.9e-14 meV
|j|=3/2 splitting by g: 2.389 meV
Input strain energy: 1.00 meV
Strain reduction factor q: 0.5198 (dimensionless)
Weight of l=0 component: 0.5198 (dimensionless)
Ground splitting by strain: 1.037 meV
Input spin-orbit constant: 30.0 meV
Input crystal-field gap: 1000 meV
Common spin-orbit shift: -1.369 meV
Spin-orbit splitting of quartet: 3.5e-13 meV
Thermal energy at 10 K: 0.862 meV
Ground-level population at 10 K: 1.0000
Thermal energy at 300 K: 25.852 meV
Ground-level population at 300 K: 0.3750
all assertions hold
```
